**Office hours: how far does the inverse square root reach?**

**Student:** I have N₂⁺ ions in N₂ between two wide plates, gap l = 10 cm, at 1 mTorr. I want the ion loss area and the electron temperature there, and again at 1 Torr.

**Lecturer:** State your conventions first.

**Student:** h is the plasma density at the sheath edge divided by that at the centre, n₀. The Bohm speed is u_B = √(k_B T_e/M), with M = 28 amu. Each plate has area A, so the loss rate is n₀ u_B A_eff with A_eff = 2hA. The ion mean free path is λ = 1/(n_g σ). I assume σ = 10⁻¹⁴ cm² and a gas and ion temperature T_g = 300 K. For ionisation I assume the model rate K_iz = K₀ exp(−E/k_B T_e), with K₀ = 2 × 10⁻⁸ cm³/s and E = 16 eV.

**Lecturer:** Now your attempt. I am labelling it before you begin.

**WRONG ATTEMPT**

**Student:**
(W1) The fit h = 0.86 (3 + l/(2λ))^(−1/2) holds for every λ, however short.
(W2) At 1 Torr, λ = 31.1 μm, so h = 0.0214.
(W3) Ionisation balances wall loss: K_iz n_g l = 2βh u_B. Here β is the centre density over the mean density, and β = 2π/(3√3) for the variable-mobility profile.
(W4) Hence T_e = 1.20 eV and A_eff/A = 0.0428. **Wrong answer.**

**END OF WRONG ATTEMPT**

**Student:** What is wrong with it? The fit has the right trend: more collisions, smaller h.

**Lecturer:** Look at the drift speed u it implies. The ion flux grows from the centre to the wall, where it is h n₀ u_B. So wherever the density is at least n₀/2, u is at most 2h u_B = 87.1 m/s. The mean thermal speed is v = √(8k_B T_g/(πM)) = 476 m/s.

**Student:** Slow ions. Why is that a symptom?

**Lecturer:** Because the square root comes from a collision frequency proportional to u. That needs drift to outrun thermal motion, and your own answer says the opposite. The faulty line is W1.

**Student:** I won't give up the square root until you derive it.

**Lecturer:** Fair. Take a symmetric, quasineutral slab with isothermal Boltzmann electrons, ions without pressure that are born at rest, and sheaths of zero thickness. For friction, assume

ν(u) = √(v² + (πu/2)²)/λ.

With ν_iz = K_iz n_g and a prime for d/dx, continuity and momentum read

(nu)′ = ν_iz n
u u′ = −u_B² n′/n − (ν + ν_iz)u.

Eliminating n′ gives

u′ = [ν_iz u_B² + (ν + ν_iz)u²]/(u_B² − u²).

Integrate from u = 0 at the centre to u = u_B at the edge. With w = u/u_B, z = ν_iz l/(2u_B) and G = νl/(2u_B),

1 = ∫₀¹ (1 − w²) dw/[z(1 + w²) + Gw²]
ln h = −∫₀¹ w(2z + G) dw/[z(1 + w²) + Gw²].

**Student:** And the three regimes?

**Lecturer:** They are three limits of G.

**1. Few collisions, G → 0.** The integrals give z = π/2 − 1 and h = 1/2, so

K_iz/u_B = (π − 2)/(n_g l).

**2. Many collisions, drift dominant.** Now G = Bw with B = πl/(4λ) large. Small w dominates the first integral, which becomes ∫₀^∞ dw/(z + Bw³) = β z^(−2/3) B^(−1/3), with your β. The second gives h = (z/B)^(1/3). Together,

h = [8λ/(3√3 l)]^(1/2), z = βh.

Since λ ∝ 1/n_g, K_iz/u_B ∝ (n_g l)^(−3/2).

**3. Many collisions, thermal motion dominant.** Now G is a constant, vl/(2λu_B). The first integral becomes π/(2√(zG)), and the second gives h = √(z/G). Define D_a = u_B² λ/v. Then

h = πD_a/(l u_B), K_iz n_g = D_a (π/l)².

**Student:** So the third regime is just a steeper power in K_iz/u_B?

**Lecturer:** Not of n_g l alone. D_a carries u_B², so at fixed σ and T_g it is K_iz/u_B² that goes as (n_g l)^(−2).

**Student:** Where does my fit stand?

**Lecturer:** It joins the first two limits. For l/λ → 0 it gives 0.497, against 1/2. For large l/λ it gives 1.22 (λ/l)^(1/2), against a derived coefficient of 1.24. It contains no v, so it cannot turn into the third.

**Student:** Then tell me where to switch.

**Lecturer:** Equate the h of regimes 2 and 3. They cross at

λ/l = [64/(3√3 π³)] T_g/T_e.

At 1 Torr, λ/l is 3.11 × 10⁻⁴, below the crossing value of 0.00950. So W1 must be replaced by regime 3, and W3 by its balance:

K₀ exp(−E/k_B T_e) n_g = D_a (π/l)².

D_a depends on T_e, so solve for both together. The result is **T_e = 1.08 eV, h = 0.00395 and A_eff/A = 0.00791**.

**Student:** You have swapped one limit for another. Why trust yours?

**Lecturer:** Put the whole ν(u) into the two integrals, with no limit taken. At 1 Torr they give h = 0.00388 and T_e = 1.08 eV. The h of regime 3 is 1.02 times that value.

**Student:** My temperature was hardly off, though.

**Lecturer:** It was too high by a factor of 1.11, while your loss area was too large by a factor of 5.42. The exponential in K_iz turns a large change in the loss into a smaller change in T_e.

**Student:** And at 1 mTorr, where I started? Is that wrong too?

**Lecturer:** There λ = 3.11 cm, so λ/l = 0.311. The full integrals give T_e = 5.79 eV, which puts the crossing at 0.00178. You are above it, so the fit is on the correct side. It gives h = 0.401, and the full integrals give 0.394.

**Student:** So what does my slip cost at that pressure?

**Lecturer:** The slip amounts to leaving v out of ν. Do that in the integrals at 1 mTorr and h rises by 0.45%. **In this model, leaving v out of ν changes h by less than 1% at 1 mTorr, but carrying the fit to 1 Torr in the same gap makes the loss area too large by a factor of 5.42.**

**Student:** So I compare λ/l with T_g/T_e before I choose h.

**Lecturer:** Yes, with the numerical factor from the crossing. Then take the ionisation balance from the same regime as h.